\section*{Why barrier data lose the charge neutrality level near unit pinning factor}

\section*{Problem}

Six metals are deposited on n-type GaAs through the same thin high-k interlayer. The electron barrier $\phi$ is the energy from the Fermi level to the conduction-band edge at the semiconductor surface. It is measured for each metal work function $W$. Three surface treatments give three data sets, with all energies in eV:

\begin{center}
\begin{tabular}{c|cccccc}
$W$ & 4.3 & 4.5 & 4.6 & 4.8 & 5.0 & 5.2\\ \hline
Case 1 & 0.661 & 0.677 & 0.750 & 0.837 & 0.833 & 0.950\\
Case 2 & 0.360 & 0.477 & 0.600 & 0.787 & 0.883 & 1.100\\
Case 3 & 0.272 & 0.418 & 0.556 & 0.772 & 0.898 & 1.144
\end{tabular}
\end{center}

The barriers have independent Gaussian errors of known standard deviation $\sigma=0.03$ eV. The electron affinity is $\chi=4.07$ eV, with an independent Gaussian error $\sigma_\chi=0.02$ eV. Take $W$ as error-free until part (f).

The data are synthetic. The interlayer has thickness $\delta=1$ nm and relative permittivity 9. The interface-state densities are $10^{14}$, $10^{13}$ and $10^{12}$ cm$^{-2}$eV$^{-1}$ in cases 1, 2 and 3. The charge neutrality level lies $c=4.90$ eV below the vacuum level in every case. The same six errors were added to each set, so the comparison changes the interface-state density and nothing else.

\begin{enumerate}
\item[(a)] Derive the linear relation between $\phi$ and $W$, and express $c$ through its slope and intercept.
\item[(b)] Find the covariance of slope and intercept, and propagate it to $c$.
\item[(c)] Evaluate the three cases.
\item[(d)] Explain geometrically what happens as the slope approaches one. What is lost, and what is still known?
\item[(e)] Decide whether the propagated error can be trusted there, and construct a confidence set that can.
\item[(f)] Examine errors in $W$ and the other effects left out.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The line and the neutrality level}

At the semiconductor surface the vacuum level lies $\chi+\phi$ above the Fermi level; at the metal it lies $W$ above it. An electron's electrostatic energy is therefore higher at the metal by
\begin{equation}
\Delta=W-\chi-\phi .
\end{equation}
For $\Delta>0$ the metal is at the lower potential and carries negative charge. With interlayer permittivity $\epsilon$, its charge per area is $Q_m=-(\epsilon/\delta)(\Delta/e)$.

The interface states are neutral when the Fermi level is $c$ below the vacuum level. It actually lies $\chi+\phi$ below, which is higher than the neutrality level by $c-\chi-\phi$. Let the density of states per area and energy, $D$, be constant. The additional filled states then carry
\begin{equation}
Q_i=-eD(c-\chi-\phi).
\end{equation}
Neglect the semiconductor's depletion charge for now. Neutrality, $Q_m+Q_i=0$, gives
\begin{equation}
W-\chi-\phi=-\gamma(c-\chi-\phi),\qquad \gamma=\frac{e^2D\delta}{\epsilon}.
\end{equation}
Collecting the terms in $\phi$ gives $(1+\gamma)\phi=W-\chi+\gamma(c-\chi)$. Define the pinning factor $S=1/(1+\gamma)$, so that $\gamma/(1+\gamma)=1-S$. Then
\begin{equation}
\phi=S(W-\chi)+(1-S)(c-\chi)=S(W-c)+c-\chi. \label{line}
\end{equation}
Many states give $S\to0$ and a barrier $c-\chi$ for every metal. No states give $S=1$ and the Schottky--Mott barrier $W-\chi$. The three densities give $\gamma=2.01$, $0.201$ and $0.0201$, hence $S=0.332$, $0.833$ and $0.980$.

Writing the line as $\phi=a+SW$ identifies $a=(1-S)c-\chi$, so
\begin{equation}
c=\frac{a+\chi}{1-S}. \label{cnl}
\end{equation}

\subsection*{(b) Covariance and its propagation}

Let bars denote averages over the $n=6$ metals, and let $Q=\sum_i(W_i-\bar W)^2$. Minimizing the sum of squared residuals gives
\begin{equation}
\hat S=\frac{\sum_i(W_i-\bar W)\phi_i}{Q},\qquad \hat a=\bar\phi-\hat S\bar W .
\end{equation}
Since the errors are independent,
\begin{align}
\operatorname{var}\hat S&=\frac{\sigma^2}{Q^2}\sum_i(W_i-\bar W)^2=\frac{\sigma^2}{Q},\\
\operatorname{cov}(\bar\phi,\hat S)&=\frac{\sigma^2}{nQ}\sum_i(W_i-\bar W)=0 .
\end{align}
The mean barrier and the slope are uncorrelated, and therefore
\begin{equation}
\operatorname{var}\hat a=\sigma^2\left(\frac1n+\frac{\bar W^2}{Q}\right),\qquad
\operatorname{cov}(\hat a,\hat S)=-\frac{\bar W\sigma^2}{Q}.
\end{equation}
The covariance is negative because the intercept sits at $W=0$, far to the left of the data: tilting the line upward about its centre lowers the intercept.

The derivatives of \eqref{cnl} are
\begin{equation}
\frac{\partial c}{\partial a}=\frac{\partial c}{\partial\chi}=\frac1{1-S},\qquad
\frac{\partial c}{\partial S}=\frac{a+\chi}{(1-S)^2}=\frac{c}{1-S}.
\end{equation}
To first order in the errors,
\begin{equation}
\sigma_c^2=\frac{\operatorname{var}\hat a+2c\operatorname{cov}(\hat a,\hat S)+c^2\operatorname{var}\hat S+\sigma_\chi^2}{(1-S)^2}.
\end{equation}
The terms containing $1/Q$ combine as $\bar W^2-2c\bar W+c^2=(c-\bar W)^2$, which leaves
\begin{equation}
\boxed{\sigma_c^2=\frac{\sigma^2/n+\sigma_\chi^2+\sigma^2(c-\bar W)^2/Q}{(1-S)^2}} \label{error}
\end{equation}
The third term is the cost of extrapolating from the centre of the data to $W=c$. Choosing metals with $\bar W=c$ removes it, but not the denominator.

\subsection*{(c) The three cases}

The metals have $\bar W=4.7333$ eV and $Q=0.5533$ eV$^2$. The slope error is $0.03/\sqrt{0.5533}=0.0403$ and the intercept error is 0.191 eV. Their correlation is $-0.998$.

For the arithmetic it is convenient to define
\begin{equation}
b=1-\hat S,\qquad d=\bar\phi+\chi-\bar W .
\end{equation}
Substituting $\hat a=\bar\phi-\hat S\bar W$ into \eqref{cnl} gives $\hat a+\chi=d+b\bar W$, so
\begin{equation}
\hat c=\bar W+\frac db. \label{ratio}
\end{equation}
The fits to the unrounded barriers give the values below. The rounded barriers of the problem table change the last digits: case 3 then gives $\hat S=0.9673$, $\hat c=5.142$ eV and $\sigma_c=0.878$ eV, and the case 2 set of part (e) becomes 4.687 to 5.302 eV.

\begin{center}
\begin{tabular}{c|cccc}
Case & $\hat S$ & $d$ (eV) & $\hat c$ (eV) & $\sigma_c$ (eV)\\ \hline
1 & 0.3195 & 0.1213 & 4.912 & 0.036\\
2 & 0.8199 & 0.0379 & 4.944 & 0.139\\
3 & 0.9676 & 0.0133 & 5.144 & 0.887
\end{tabular}
\end{center}

In case 2, for instance, $\hat c=4.7333+0.0379/0.1801=4.944$ eV. The numerator of \eqref{error} is
\begin{equation}
0.00015+0.00040+0.001627\,(0.2104)^2=0.000622\ \text{eV}^2,
\end{equation}
so $\sigma_c=0.0249/0.1801=0.139$ eV. Dropping the covariance would give 1.54 eV, about eleven times too much. The correlation must be reported with the two standard errors.

\subsection*{(d) Two lines becoming parallel}

Setting $W=c$ in \eqref{line} gives $\phi=c-\chi$ for any $S$. The neutrality level is thus the abscissa at which the fitted line crosses the Schottky--Mott line $\phi=W-\chi$. At the centre of the data the two lines are a vertical distance $d$ apart, and their slopes differ by $b$. As $S\to1$ they become parallel, and a small vertical error moves the crossing a long way.

The same loss appears in the sensitivity of the data,
\begin{equation}
\left.\frac{\partial\phi}{\partial c}\right|_{S,W}=1-S .
\end{equation}
At $S=1$ every value of $c$ predicts the same barriers. Physically, the states that would reveal their neutral filling are absent, or too few to affect the potential.

In case 3 the true separation is $(1-S)(c-\bar W)=0.0197\times0.1667=0.0033$ eV, while the added errors average 0.01 eV. Reversing the signs of all six errors is equally probable under the Gaussian model. It moves $\hat c$ from 5.144 to 3.782 eV, which is above the conduction-band edge. The same reversal moves case 1 only from 4.912 to 4.888 eV.

More barrier measurements do not cure this. With perfect barriers, \eqref{error} still leaves $\sigma_\chi/(1-S)$, which is 0.030, 0.119 and 1.015 eV for the true slopes of the three cases.

The barriers themselves remain well known. The fitted line at $W$ has variance $\sigma^2[1/n+(W-\bar W)^2/Q]$, with no factor $1/(1-S)$; at $\bar W$ its error is $0.03/\sqrt6=0.012$ eV. For the same surface treatment and within the measured range of work functions, the barrier of another metal can therefore be predicted from $\hat a$ and $\hat S$ even when $c$ is unknown.

In the opposite limit, $S\to0$, the denominator becomes one and $c=\phi+\chi$ for every metal. Strong pinning is the favourable case for finding $c$.

\subsection*{(e) When the error bar fails}

Equation \eqref{error} linearizes $1/b$, which requires the error of $b$ to be small compared with $1-S$. For the true slopes, the ratio $0.0403/(1-S)$ is 0.06, 0.24 and 2.0. The linearization is sound in case 1, rough in case 2 and unjustified in case 3. There, the formula gives 0.887 eV from the fitted values but 1.238 eV from the true ones.

\paragraph{No finite variance.} By \eqref{ratio}, $\hat c-\bar W$ is a ratio of two independent Gaussian variables. It exceeds $U$ in magnitude when $|b|<|d|/U$. For large $U$ this is a narrow window around $b=0$, across which the probability density $p_b$ is nearly constant:
\begin{equation}
P(|\hat c-\bar W|>U)\simeq\frac{2\,\mathrm E|d|\,p_b(0)}{U}. \label{tail}
\end{equation}
The second moment, $\int_0^\infty 2U\,P\,dU$, then diverges, so the variance of $\hat c$ does not exist. In case 1, $p_b(0)$ is negligible because $b=0$ lies more than sixteen standard errors away, and the divergence has no practical effect. In case 3, \eqref{tail} gives a probability of 0.111 for an estimate more than 3 eV from $\bar W$; simulated fits give 0.109.

\paragraph{A valid set.} Avoid the division. Put $u=c-\bar W$ for a trial value $c$, and let
\begin{equation}
v_d=\frac{\sigma^2}{n}+\sigma_\chi^2,\qquad v_S=\frac{\sigma^2}{Q}.
\end{equation}
If $c$ is the true value, $d-bu$ is Gaussian with mean zero and variance $v_d+v_Su^2$. This holds for every $S$, including $S=1$. The 95\,\% confidence set consists of all $u$ satisfying
\begin{equation}
(d-bu)^2\le z^2(v_d+v_Su^2),\qquad z=1.960, \label{set}
\end{equation}
or, after expansion,
\begin{equation}
(b^2-z^2v_S)u^2-2bd\,u+d^2-z^2v_d\le0 .
\end{equation}
One quarter of the discriminant is
\begin{align}
R&=b^2d^2-(b^2-z^2v_S)(d^2-z^2v_d)\nonumber\\
&=z^2\left(b^2v_d+d^2v_S-z^2v_dv_S\right).
\end{align}
There are three outcomes, apart from borderline equalities:
\begin{itemize}
\item If $b^2>z^2v_S$, the parabola opens upward and $R>0$. The set is a finite interval.
\item If $b^2<z^2v_S$ and $R>0$, the parabola opens downward. The set is everything outside an interval.
\item If $R<0$, that is $b^2/v_S+d^2/v_d<z^2$, every value of $c$ is allowed.
\end{itemize}
For slopes below one, the set is bounded when $\hat S<1-z\sqrt{v_S}=0.921$. This threshold belongs to these metals and this $\sigma$. It states that $c$ can be bounded only if the slope differs significantly from one.

Case 1 gives 4.843 to 4.985 eV. Case 2 gives 4.688 to 5.300 eV, which reaches 0.26 eV below the estimate and 0.36 eV above it. In case 3,
\begin{equation}
\frac{b^2}{v_S}+\frac{d^2}{v_d}\approx0.65+0.32=0.97<z^2=3.84,
\end{equation}
so the data exclude no value of $c$.

In simulated experiments the set contains the true level with frequency 0.950, 0.951 and 0.951 in the three cases. The error bar $\hat c\pm z\sigma_c$, with fitted values inserted, contains it with frequency 0.951, 0.970 and 0.997. The high last figure does not make the bar reliable, because it refers to a true level close to $\bar W$. For the slope of case 3 and a true level at the conduction- or valence-band edge, the same bar covers only about 0.90 or 0.88. At $S=1$ the data have the same distribution for every $c$, so a rule that returns finite intervals must miss sufficiently distant values almost every time. An unbounded set is the correct report of missing information.

\subsection*{(f) Errors in $W$ and neglected effects}

\paragraph{False pinning.} Let the recorded work functions be $W_i+w_i$, with independent Gaussian errors of standard deviation $\sigma_W$. Write $x_i=W_i-\bar W$, $p=\sum_i x_iw_i$ and $q=\sum_i(w_i-\bar w)^2$. The barrier errors average out of the slope, leaving
\begin{equation}
\hat S\to S\,\frac{Q+p}{Q+2p+q}\simeq S\left(1-\frac pQ-\frac qQ+\frac{2p^2}{Q^2}\right)
\end{equation}
to second order in $w$. The averages are $\mathrm E\,p=0$, $\mathrm E\,q=(n-1)\sigma_W^2$ and $\mathrm E\,p^2=Q\sigma_W^2$, so
\begin{equation}
\mathrm E\hat S\simeq S\left[1-\frac{(n-3)\sigma_W^2}{Q}\right].
\end{equation}
For $\sigma_W=0.05$ eV the bracket is 0.986. Unpinned contacts then appear slightly pinned: the bias of 0.014 is comparable with the true $1-S=0.020$ of case 3.

The false neutrality level has a simple position. Let $\lambda$ be the mean slope of unpinned data. The mean line still passes through $(\bar W,\bar W-\chi)$, so its intercept is $(1-\lambda)\bar W-\chi$, and \eqref{cnl} returns $c=\bar W$. The average of many simulated lines gives 4.737 eV, against $\bar W=4.733$ eV. This apparent material constant is only the average of the metals chosen. A single set of six metals scatters widely about it, because its slope error, about $\sqrt{(\sigma^2+\sigma_W^2)/Q}=0.078$, far exceeds the bias.

These errors also add scatter. Measured from the line at the recorded work function, a barrier has the error $\sigma^2+S^2\sigma_W^2$ in variance. Using this in place of $\sigma^2$ in \eqref{error} raises the first-order errors, at the true parameters, from 0.037, 0.146 and 1.238 eV to 0.038, 0.186 and 1.695 eV. As in part (e), the last figure is only formal: the central 68\,\% of simulated estimates has a half-width of about 0.65 eV, with heavy tails.

\paragraph{Small offsets.} A common barrier offset $\eta$ adds to $a$ and shifts $c$ by $\eta/(1-S)$. In case 3, 10 meV becomes 0.5 eV. Offsets that vary with $W$ also change the slope, so their effect is found by refitting error-free barriers. For a donor density of $10^{16}$ cm$^{-3}$ at 300 K, the depletion charge lowers the barriers by at most 7.4 meV. It shifts the inferred $c$ by $-0.003$, $-0.030$ and $-0.244$ eV in the three cases. Image-force lowering, estimated by placing the metal directly on GaAs and using the static permittivity, is 14 to 24 meV; a high-frequency permittivity near 10.9 would raise it by about 9\,\%. With the static estimate, both effects together shift $c$ by $-0.036$, $-0.152$ and $-0.783$ eV. The interlayer weakens the image attraction by an amount that depends on its high-frequency permittivity and is not computed here. These shifts therefore illustrate the sensitivity to offsets of roughly 15 to 30 meV and are not corrections to apply. In case 1 such a shift would be comparable with the statistical error.

\paragraph{Comparison with real contacts.} The affinity, the 1.42 eV gap, the relative permittivity 12.9 and the electron mass $0.067\,m_0$ are rough typical values for GaAs. The chosen $c$ lies 0.59 eV above the valence band, near mid-gap, where metal contacts to GaAs tend to pin. The density in case 1 is high, and that in case 3 is optimistic for GaAs. Real interface-state densities vary across the gap, which bends the line, so that the fitted $S$ and $c$ depend on the range of metals used; the metal--dielectric interface can also pin, so that an effective work function replaces $W$. Neither effect is sized here. The interlayer field reaches 4.0 MV/cm in case 1, high enough for leakage to be a concern. The measurement method matters too. For an assumed 2 eV interlayer barrier and mass $0.3\,m_0$, tunnelling attenuation would raise a barrier deduced from the absolute current by about 0.2 eV. The analysis therefore supposes barriers from internal-photoemission thresholds. Even these are not immune: transmission through the interlayer rises with electron energy, which can shift an extrapolated threshold by a few to several tens of meV, depending on the energy range fitted. That offset is not included here. Tunnelling through the depletion barrier has a characteristic energy of only 0.08 of the thermal energy, so electrons cross near the barrier top. In a current measurement it can still lower the deduced barrier by roughly 5 to 25 meV, depending on how the interface is modelled. The lowering grows with barrier height, so it also changes the slope, which matters in case 3.

For case 3 the defensible report is the slope, the intercept, their covariance and the statement that these data do not bound the neutrality level. Quoting $5.1\pm0.9$ eV would suggest a measurement that was not made. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Work functions W: 4.3 4.5 4.6 4.8 5.0 5.2 eV
Added scatter: 0.03 -0.02 0.02 0.04 -0.03 0.02 eV
Affinity, gap, true CNL: 4.07 1.42 4.90 eV
CNL above valence band: 0.59 eV
Errors: barrier, affinity, W: 0.03 0.02 0.05 eV
Permittivities: GaAs, layer: 12.9 9.0
Masses: electron, hole, layer: 0.067 0.500 0.300 m0
Layer thickness: 1.0 nm
Layer tunnel barrier: 2.0 eV
Donor density: 1.0e+16 cm^-3
Temperature; kT in eV: 300.0000 0.0259 (K; eV)
Mean W: 4.7333 eV
Q: 0.5533 eV^2
Standard error of slope: 0.0403
Standard error of intercept: 0.1913 eV
Covariance(a,S): -0.007699 eV
Correlation(a,S): -0.99795
z for 95 %: 1.960
Set bounded for fitted S below: 0.921
Three cases, interface states (cm^-2 eV^-1): 1e+14 1e+13 1e+12
True S: 0.3322 0.8326 0.9803
Barriers, case 1: 0.661 0.677 0.750 0.837 0.833 0.950 eV
Barriers, case 2: 0.360 0.477 0.600 0.787 0.883 1.100 eV
Barriers, case 3: 0.272 0.418 0.556 0.772 0.898 1.144 eV
Fitted S: 0.3195 0.8199 0.9676
Fitted intercept a: -0.7277 -3.1799 -3.9035 eV
Residual chi-square (4 dof): 4.35 4.35 4.35
Offset d: 0.1213 0.0379 0.0133 eV
Fitted CNL: 4.912 4.944 5.144 eV
First-order error, fitted values: 0.036 0.139 0.887 eV
Same, covariance dropped: 0.406 1.539 8.742 eV
First-order error, true values: 0.037 0.146 1.238 eV
Error with perfect barriers: 0.030 0.119 1.015 eV
Fitted S, scatter reversed: 0.3448 0.8453 0.9929
Fitted CNL, scatter reversed: 4.888 4.849 3.782 eV
95 % set, case 1: interval 4.843 to 4.985 eV
95 % set, case 2: interval 4.688 to 5.300 eV
95 % set, case 3: whole line
Simulated coverage of set: 0.9497 0.9505 0.9510
Simulated coverage of error bar: 0.9514 0.9701 0.9973
Case 3 tail: distance from mean W: 3.0 eV
Tail probability: formula, simulated: 0.1106 0.1090
Error including W errors: 0.038 0.186 1.695 eV
Unpinned data, mean slope: formula, sim.: 0.9864 0.9866
False CNL of unpinned data: 4.737 eV
Largest depletion-charge barrier shift: 7.4 meV
Image lowering, min and max: 14.2 24.3 meV
CNL shift, depletion charge: -0.003 -0.030 -0.244 eV
CNL shift, charge and image force: -0.036 -0.152 -0.783 eV
Largest layer field: 3.99 0.98 0.13 MV/cm
Tunnelling energy E00: 2.00 meV
E00/kT: 0.077
Barrier error from absolute current: 0.205 eV
Largest surface holes/donors: 7.1e-03
\end{verbatim}
